# Mack's Dissolution Rate from Developer Diffusion and Surface Reaction: verification in Python

```python
"""Mack dissolution law from developer transport in series with reaction.

Result under test:
    r = r_max*(1+a)*x**n/(a+x**n),  a = k_D/k_R,  k_D = D/delta
x: deprotected fraction; n: effective reaction order in x;
D: developer diffusivity; delta: liquid layer thickness;
k_R: surface reaction constant at x=1; c_b: bulk developer concentration;
uptake: developer consumed per volume of resist removed;
Da = k_R*x**n/k_D: reaction-to-diffusion ratio.
SI units internally. Material inputs are rough or chosen model values.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import nano, micro, milli, centi

ORDER = 5.0
DIFF = 2.0e-9
LAYER = 30 * micro
C_BULK = 260.0
UPTAKE = 5000.0
K_R = 5.0e-4
FILM = 10 * micro
THIN_FILM = 300 * nano
PUDDLE = 1 * milli
R_MIN = 0.1 * nano
FREE_FRACTION = 0.7  # share of uptake present before deprotection
K_D = DIFF / LAYER


def balanced_rate(x, k_d=K_D, order=ORDER, developer_order=1, k_0=0.0):
    """Solve the flux balance numerically for the surface concentration."""
    k_surface = K_R * x**order + k_0

    def reaction(c):
        return k_surface * C_BULK * (c / C_BULK)**developer_order

    c_s = brentq(lambda c: k_d * (C_BULK - c) - reaction(c),
                 0.0, C_BULK, xtol=1e-12, rtol=1e-14)
    return reaction(c_s) / UPTAKE


class TransientLayer:
    """Finite-volume diffusion from a uniform start to a reactive surface."""

    def __init__(self, k_surface, thickness=LAYER, cells=300):
        h = thickness / cells
        link = DIFF / h
        self.g = 1 / (h / (2 * DIFF) + 1 / k_surface)
        top = 2 * DIFF / h
        diagonal = np.full(cells, -2 * link)
        diagonal[0] = -link - self.g
        diagonal[-1] = -link - top
        matrix = (np.diag(diagonal) + np.diag(np.full(cells - 1, link), 1)
                  + np.diag(np.full(cells - 1, link), -1)) / h
        source = np.zeros(cells)
        source[-1] = top * C_BULK / h
        self.steady = np.linalg.solve(matrix, -source)
        self.eigenvalues, vectors = np.linalg.eigh(matrix)
        start = np.full(cells, C_BULK) - self.steady
        self.weights = vectors[0] * (vectors.T @ start)

    def rate(self, t):
        c_first = self.steady[0] + np.sum(
            self.weights * np.exp(self.eigenvalues * t))
        return self.g * c_first / UPTAKE

    def depth(self, t):
        extra = np.sum(self.weights * np.expm1(self.eigenvalues * t)
                       / self.eigenvalues)
        return self.g * (self.steady[0] * t + extra) / UPTAKE

    def clear_time(self, film):
        return brentq(lambda t: self.depth(t) - film, 1e-6, 60.0)


def curvature(x, k_d=K_D, order=ORDER, h=2e-3):
    return (balanced_rate(x + h, k_d, order)
            - 2 * balanced_rate(x, k_d, order)
            + balanced_rate(x - h, k_d, order)) / h**2


# Inflection from the numerical flux balance, without using its formula.
a = K_D / K_R
x_inflection = brentq(curvature, 0.2, 0.95)
a_from_inflection = ((ORDER + 1) / (ORDER - 1)) * x_inflection**ORDER
assert abs(a_from_inflection / a - 1) < 1e-3
for x in np.linspace(0.1, 0.99, 40):
    assert curvature(x, k_d=2 * K_R) > 0  # a=2 exceeds the limit 3/2
    assert curvature(x, order=1.0) < 0

# Late rates of the diffusion calculation against the normalized law.
full = TransientLayer(K_R)
r_max = full.rate(5.0)
x_table = [1.0, 0.8, x_inflection, 0.4, 0.2]
for x in x_table:
    simulated = TransientLayer(K_R * x**ORDER).rate(5.0)
    law = (r_max * (1 + a_from_inflection) * x**ORDER
           / (a_from_inflection + x**ORDER))
    assert abs(simulated / law - 1) < 1e-3
r_diffusion = K_D * C_BULK / UPTAKE
assert abs(r_max * (1 + a) / r_diffusion - 1) < 1e-6

# Local sensitivities and bounds of the two regimes.
step = 1e-4
for x in x_table:
    da = x**ORDER / a
    slope_x = np.log(balanced_rate(x * np.exp(step))
                     / balanced_rate(x * np.exp(-step))) / (2 * step)
    slope_k = np.log(balanced_rate(x, K_D * np.exp(step))
                     / balanced_rate(x, K_D * np.exp(-step))) / (2 * step)
    assert abs(slope_x - ORDER / (1 + da)) < 1e-5
    assert abs(slope_k - da / (1 + da)) < 1e-5
    smaller = min(r_diffusion, K_R * C_BULK * x**ORDER / UPTAKE)
    assert 0.5 * smaller <= balanced_rate(x) <= smaller
x_cross = a**(1 / ORDER)
assert abs(balanced_rate(x_cross) / r_diffusion - 0.5) < 1e-9
r_inflection = balanced_rate(x_inflection)
assert abs(r_inflection / r_diffusion - (ORDER - 1) / (2 * ORDER)) < 1e-3
slope_inflection = np.log(
    balanced_rate(x_inflection * np.exp(step))
    / balanced_rate(x_inflection * np.exp(-step))) / (2 * step)
assert abs(slope_inflection - (ORDER + 1) / 2) < 1e-3

# Background dissolution as a parallel reaction.
k_0 = UPTAKE * R_MIN / (C_BULK - UPTAKE * R_MIN / K_D)
assert abs(balanced_rate(0.0, k_0=k_0) / R_MIN - 1) < 1e-8
additive_excess = np.array([
    balanced_rate(x) + R_MIN - balanced_rate(x, k_0=k_0)
    for x in np.linspace(0, 1, 101)])
assert additive_excess.min() > -1e-6 * R_MIN
assert additive_excess.max() <= R_MIN

# Extra depth dissolved while the layer approaches its steady profile.
for x in [1.0, x_inflection]:
    da = x**ORDER / a
    model = TransientLayer(K_R * x**ORDER)
    numerical_extra = model.depth(5.0) - 5.0 * model.rate(5.0)
    formula_extra = C_BULK * LAYER / (3 * UPTAKE) * (da / (1 + da))**2
    assert abs(numerical_extra / formula_extra - 1) < 2e-3
extra_depth = full.depth(5.0) - 5.0 * r_max
clear_steady = FILM / r_max
clear_transient = full.clear_time(FILM)
thin_steady = THIN_FILM / r_max
thin_transient = full.clear_time(THIN_FILM)
assert thin_transient < 0.5 * thin_steady


# Steady transport with a receding surface and no volume change.
# The layer keeps its thickness and moves with the surface.
def moving_residual(rate, nodes=401):
    h = LAYER / (nodes - 1)
    matrix = np.zeros((nodes, nodes))
    rhs = np.zeros(nodes)
    matrix[0, :3] = DIFF * np.array([-3, 4, -1]) / (2 * h)
    matrix[0, 0] -= rate
    rhs[0] = rate * UPTAKE
    for i in range(1, nodes - 1):
        matrix[i, i - 1:i + 2] = [DIFF / h**2 + rate / (2 * h),
                                  -2 * DIFF / h**2,
                                  DIFF / h**2 - rate / (2 * h)]
    matrix[-1, -1] = 1
    rhs[-1] = C_BULK
    c_s = np.linalg.solve(matrix, rhs)[0]
    return (K_R * c_s - UPTAKE * rate) / (K_R * C_BULK)


r_moving = brentq(moving_residual, 0.5 * r_max, 1.5 * r_max,
                  xtol=1e-15, rtol=1e-10)
r_log = brentq(lambda r: r - K_D * np.log(
    (UPTAKE + C_BULK) / (UPTAKE + UPTAKE * r / K_R)),
    0.5 * r_max, 1.5 * r_max, xtol=1e-15, rtol=1e-10)
assert abs(r_moving / r_log - 1) < 1e-5

# A still liquid has a growing depletion layer.
still_thickness = np.sqrt(np.pi * DIFF * clear_steady)
absorbing = TransientLayer(1.0, thickness=PUDDLE, cells=400)
effective = DIFF * C_BULK / (UPTAKE * absorbing.rate(clear_steady))
assert abs(effective / still_thickness - 1) < 0.01
still_clear = TransientLayer(K_R, PUDDLE, 400).clear_time(FILM)
assert still_clear > clear_steady

# Other omitted effects, each taken separately.
r_second = balanced_rate(1.0, developer_order=2)
r_fast_layer = balanced_rate(1.0, k_d=2 * K_D)
low_x_gain = balanced_rate(0.2, k_d=2 * K_D) / balanced_rate(0.2)
uptake_factor = 1 / (FREE_FRACTION + (1 - FREE_FRACTION) * x_inflection)
puddle_use = UPTAKE * FILM / (C_BULK * PUDDLE)

print(f"reaction order n = {ORDER:.0f}")
print(f"developer diffusivity = {DIFF / centi**2:.1e} cm2/s")
print(f"liquid layer = {LAYER / micro:.0f} um")
print(f"bulk developer = {C_BULK / 1000:.2f} mol/L")
print(f"developer uptake = {UPTAKE / 1000:.1f} mol/L of resist")
print(f"surface constant k_R = {K_R / centi:.3f} cm/s")
print(f"layer constant k_D = {K_D / centi:.5f} cm/s")
print(f"film thickness = {FILM / micro:.0f} um")
print(f"a = {a:.4f}")
print(f"diffusion ceiling = {r_diffusion / nano:.0f} nm/s")
print(f"reaction-only rate at x=1 = {K_R*C_BULK/UPTAKE/nano:.0f} nm/s")
print(f"r_max = {r_max / nano:.0f} nm/s")
print("x, Da, c_s/c_b, rate (nm/s), log slope:")
for x in x_table:
    da = x**ORDER / a
    rate = balanced_rate(x)
    fraction = rate * UPTAKE / (K_R * x**ORDER * C_BULK)
    print(f"{x:.3f}, {da:.4f}, {fraction:.4f}, "
          f"{rate / nano:.2f}, {ORDER / (1 + da):.3f}")
print(f"crossover x_c = {x_cross:.3f}")
print(f"inflection x = {x_inflection:.3f}")
print(f"inflection m_TH = {1 - x_inflection:.3f}")
print(f"a recovered from inflection = {a_from_inflection:.4f}")
print(f"log slope at inflection = {slope_inflection:.3f}")
print(f"chosen r_min = {R_MIN / nano:.1f} nm/s")
print(f"largest additive excess = {additive_excess.max()/nano:.4f} nm/s")
print(f"steady clearing time = {clear_steady:.2f} s")
print(f"clearing time with start-up = {clear_transient:.2f} s")
print(f"start-up extra depth = {extra_depth / nano:.0f} nm")
print(f"slowest layer relaxation = {-1/full.eigenvalues[-1]:.3f} s")
print(f"thin film thickness = {THIN_FILM / nano:.0f} nm")
print(f"thin film, steady law = {thin_steady:.4f} s")
print(f"thin film, with start-up = {thin_transient:.4f} s")
print(f"receding-surface r_max = {r_moving / nano:.0f} nm/s")
print(f"recession correction, fixed layer thickness = {100 * (r_moving / r_max - 1):.1f} %")
print(f"second-order developer r_max = {r_second / nano:.0f} nm/s")
print(f"second-order correction = {100 * (r_second/r_max - 1):.1f} %")
print(f"r_max with doubled k_D = {r_fast_layer / nano:.0f} nm/s")
print(f"rate gain at x=1, doubled k_D = {r_fast_layer/r_max:.3f}")
print(f"rate gain at x=0.2, doubled k_D = {low_x_gain:.4f}")
print(f"uptake share before deprotection = {FREE_FRACTION:.1f}")
print(f"variable-uptake factor at constant-uptake inflection = {uptake_factor:.3f}")
print(f"still layer at steady clear time = {still_thickness/micro:.0f} um")
print(f"still-puddle clearing time, fixed surface = {still_clear:.1f} s")
print(f"puddle height = {PUDDLE / milli:.0f} mm")
print(f"developer used, fully exposed = {100 * puddle_use:.1f} %")
print("done: every assertion held")
```

Running it gives:

```
reaction order n = 5
developer diffusivity = 2.0e-05 cm2/s
liquid layer = 30 um
bulk developer = 0.26 mol/L
developer uptake = 5.0 mol/L of resist
surface constant k_R = 0.050 cm/s
layer constant k_D = 0.00667 cm/s
film thickness = 10 um
a = 0.1333
diffusion ceiling = 3467 nm/s
reaction-only rate at x=1 = 26000 nm/s
r_max = 3059 nm/s
x, Da, c_s/c_b, rate (nm/s), log slope:
1.000, 7.5000, 0.1176, 3058.82, 0.588
0.800, 2.4576, 0.2892, 2464.04, 1.446
0.616, 0.6667, 0.6000, 1386.67, 3.000
0.400, 0.0768, 0.9287, 247.25, 4.643
0.200, 0.0024, 0.9976, 8.30, 4.988
crossover x_c = 0.668
inflection x = 0.616
inflection m_TH = 0.384
a recovered from inflection = 0.1333
log slope at inflection = 3.000
chosen r_min = 0.1 nm/s
largest additive excess = 0.0986 nm/s
steady clearing time = 3.27 s
clearing time with start-up = 3.14 s
start-up extra depth = 405 nm
slowest layer relaxation = 0.058 s
thin film thickness = 300 nm
thin film, steady law = 0.0981 s
thin film, with start-up = 0.0298 s
receding-surface r_max = 2983 nm/s
recession correction, fixed layer thickness = -2.5 %
second-order developer r_max = 2411 nm/s
second-order correction = -21.2 %
r_max with doubled k_D = 5474 nm/s
rate gain at x=1, doubled k_D = 1.789
rate gain at x=0.2, doubled k_D = 1.0012
uptake share before deprotection = 0.7
variable-uptake factor at constant-uptake inflection = 1.130
still layer at steady clear time = 143 um
still-puddle clearing time, fixed surface = 15.1 s
puddle height = 1 mm
developer used, fully exposed = 19.2 %
done: every assertion held
```
